**Charged-defect correction tested on localized and delocalized states**

The program tests $E_{\rm isolated}=E_{\rm cell}-E_{\rm lat}-qC$, where $q$ is the defect charge, $E_{\rm lat}$ the periodic minus isolated energy of a Gaussian model charge, and $C$ the axis-averaged midplane value of the cell potential minus the model potential. It solves a one-electron model with classical self-repulsion in periodic cells and compares the corrected energies with a separate radial solution. For the deep state in a 512-atom cell, the error falls from −245.6 meV to less than 0.1 meV in magnitude. The program asserts that the total correction is independent of the model width and that the plateau along each axis follows the second moment of the charge. A well too weak to bind gives an apparent delocalized fraction of 0.95, and applying the correction changes its error from −18.7 meV to 143.6 meV. A localized state treated with a model dielectric constant 20 % too small also loses its plateau, so the failure alone does not identify delocalization. The program further asserts that alignment from wavevector-dependent screening enters the energy with a factor of one half, which leaves the standard recipe 3.2 meV too high in this example.

## Verification by program

```python
"""
Result under test: for a localized charge q in a periodic dielectric cell,
    E_isolated = E_cell - E_lat - q*C
E_lat : periodic minus isolated energy of a Gaussian model charge
C     : midplane value of (cell potential - model potential), averaged on axes
Both potentials have zero cell average. A failed plateau means that the model
and the actual charge or screening disagree; delocalization is one cause.
Units: nm, eV, elementary charge. Potentials are for a positive test charge.
The quantum model is one electron in a Gaussian well with classical repulsion.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fftn, ifftn, rfftn, irfftn
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import erfc

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
LATTICE, EPS, WELL_RADIUS = 0.357, 5.7, 0.20
DEEP, WEAK, SIGMA, CHARGE = 13.0, 1.0, 0.10, -1.0


def supercell_state(depth, cells, inverse_mass=(1.0, 1.0, 1.0)):
    """Self-consistent lowest state at zero wavevector in a periodic cell."""
    n, length = 8 * cells, cells * LATTICE
    volume, dv = length**3, (length / n)**3
    g = 2 * np.pi * np.fft.fftfreq(n, length / n)
    gz = 2 * np.pi * np.fft.rfftfreq(n, length / n)
    gx, gy, gz = np.meshgrid(g, g, gz, indexing="ij")
    g2 = gx**2 + gy**2 + gz**2
    kinetic = KINETIC * (inverse_mass[0] * gx**2 + inverse_mass[1] * gy**2
                         + inverse_mass[2] * gz**2)
    kernel = np.zeros_like(g2)
    kernel[g2 > 0] = 4 * np.pi * COULOMB / (EPS * g2[g2 > 0])
    shape = (n, n, n)
    well_g = (-depth * np.pi**1.5 * WELL_RADIUS**3 / volume
              * np.exp(-g2 * WELL_RADIUS**2 / 4))
    well = irfftn(well_g * n**3, s=shape)
    x = np.fft.fftfreq(n, 1 / n) * length / n
    r2 = x[:, None, None]**2 + x[None, :, None]**2 + x[None, None, :]**2
    psi = np.exp(-r2 / (2 * 0.15**2)) + 0.05
    psi /= np.sqrt(np.sum(psi**2) * dv)
    for _ in range(1500):
        density = psi**2
        repulsion = irfftn(kernel * rfftn(density), s=shape)
        h_psi = (irfftn(kinetic * rfftn(psi), s=shape)
                 + (well + repulsion) * psi)
        level = np.sum(psi * h_psi) * dv
        residual = h_psi - level * psi
        if np.sqrt(np.sum(residual**2) * dv) < 1e-6:
            break
        psi = psi - 1.2 * irfftn(rfftn(residual) / (kinetic + 5), s=shape)
        psi /= np.sqrt(np.sum(psi**2) * dv)
    else:
        raise RuntimeError("supercell iteration did not converge")
    energy = level - 0.5 * np.sum(density * repulsion) * dv
    return dict(n=n, length=length, dv=dv, x=x, psi=psi, density=density,
                repulsion=repulsion, well=well, level=level, energy=energy)


def zone_corner_level(state):
    """Lowest level at the zone corner in the frozen potential."""
    n, length, dv = state["n"], state["length"], state["dv"]
    g = 2 * np.pi * np.fft.fftfreq(n, length / n) + np.pi / length
    kinetic = KINETIC * (g[:, None, None]**2 + g[None, :, None]**2
                         + g[None, None, :]**2)
    potential = state["well"] + state["repulsion"]
    psi = state["psi"].astype(complex)
    for _ in range(1500):
        h_psi = ifftn(kinetic * fftn(psi)) + potential * psi
        level = np.sum(psi.conj() * h_psi).real * dv
        residual = h_psi - level * psi
        if np.sqrt(np.sum(abs(residual)**2) * dv) < 1e-5:
            return level
        psi = psi - 1.2 * ifftn(fftn(residual) / (kinetic + 5))
        psi /= np.sqrt(np.sum(abs(psi)**2) * dv)
    raise RuntimeError("zone-corner iteration did not converge")


def isolated_energy(depth):
    """Same functional without periodicity, by radial finite differences."""
    count, h = 4000, 0.0005
    r = h * np.arange(1, count + 1)
    well = -depth * np.exp(-(r / WELL_RADIUS)**2)
    repulsion, old = np.zeros(count), 0.0
    for _ in range(100):
        values, vectors = eigh_tridiagonal(
            2 * KINETIC / h**2 + well + repulsion,
            np.full(count - 1, -KINETIC / h**2),
            select="i", select_range=(0, 0))
        weight = vectors[:, 0]**2 / np.sum(vectors[:, 0]**2)
        inside = np.cumsum(weight) - weight / 2
        shell = weight / r
        outside = np.cumsum(shell[::-1])[::-1] - shell / 2
        new = COULOMB / EPS * (inside / r + outside)
        energy = (values[0] - np.sum(weight * repulsion)
                  + 0.5 * np.sum(weight * new))
        if abs(energy - old) < 1e-9 and np.max(abs(new - repulsion)) < 1e-7:
            return energy
        old, repulsion = energy, 0.5 * repulsion + 0.5 * new
    raise RuntimeError("radial iteration did not converge")


def zero_energy_wave(depth):
    """s wave at zero energy: nodeless and rising means no bound state."""
    sol = solve_ivp(lambda r, y: [y[1], -depth / KINETIC
                    * np.exp(-(r / WELL_RADIUS)**2) * y[0]],
                    (0, 2), [0, 1], rtol=1e-9, atol=1e-11, max_step=0.01)
    return np.min(sol.y[0][1:]), sol.y[1][-1]


def periodic_energy(length, sigma, kernel):
    """Energy of unit Gaussians in a neutralizing background."""
    g = 2 * np.pi / length * np.arange(-20, 21)
    g2 = (g[:, None, None]**2 + g[None, :, None]**2
          + g[None, None, :]**2).ravel()
    g2 = g2[g2 > 1e-9]
    return np.sum(kernel(g2) * np.exp(-g2 * sigma**2)) / (2 * length**3)


def uniform_kernel(g2):
    return 4 * np.pi * COULOMB / (EPS * g2)


def lattice_energy(length, sigma):
    isolated = COULOMB / (2 * np.sqrt(np.pi) * sigma * EPS)
    return CHARGE**2 * (periodic_energy(length, sigma, uniform_kernel)
                        - isolated)


def madelung_constant():
    """Ewald sum for a unit cube: point charge plus uniform background."""
    eta, m = 1.8, np.arange(-6, 7)
    r2 = (m[:, None, None]**2 + m[None, :, None]**2
          + m[None, None, :]**2).ravel().astype(float)
    r2 = r2[r2 > 0]
    g2 = 4 * np.pi**2 * r2
    return -(np.sum(erfc(eta * np.sqrt(r2)) / np.sqrt(r2))
             + 4 * np.pi * np.sum(np.exp(-g2 / (4 * eta**2)) / g2)
             - 2 * eta / np.sqrt(np.pi) - np.pi / eta**2)


def model_profile(state, sigma, eps_model=EPS):
    g = 2 * np.pi / state["length"] * np.arange(1, 201)
    amplitude = (2 * CHARGE / state["length"]**3 * 4 * np.pi * COULOMB
                 / (eps_model * g**2) * np.exp(-g**2 * sigma**2 / 2))
    return np.cos(np.outer(state["x"], g)) @ amplitude


def cell_profile(state, axis):
    others = tuple(i for i in range(3) if i != axis)
    return CHARGE * state["repulsion"].mean(axis=others)


def difference_profile(state, axis=2, sigma=SIGMA, eps_model=EPS):
    return cell_profile(state, axis) - model_profile(state, sigma, eps_model)


def plateau(state, sigma=SIGMA):
    return np.mean([difference_profile(state, i, sigma)[state["n"] // 2]
                    for i in range(3)])


def potential_drop(profile):
    return profile[len(profile) // 4] - profile[len(profile) // 2]


def apparent_fraction(state, eps_model=EPS):
    return 1 - (potential_drop(cell_profile(state, 2))
                / potential_drop(model_profile(state, SIGMA, eps_model)))


# Lattice energy: reciprocal sum against the point-charge and moment formula.
alpha = madelung_constant()
for length in (3 * LATTICE, 4 * LATTICE):
    formula = COULOMB / EPS * (-alpha / (2 * length)
                               + 2 * np.pi * SIGMA**2 / length**3)
    assert abs(lattice_energy(length, SIGMA) - formula) < 1e-6

# Localized state: corrected supercells against the isolated radial solution.
reference = isolated_energy(DEEP)
sizes = (3, 4, 5)
deep = {c: supercell_state(DEEP, c) for c in sizes}
raw_error, final_error, bandwidth = {}, {}, {}
for c in sizes:
    s = deep[c]
    raw_error[c] = s["energy"] - reference
    final_error[c] = (raw_error[c] - lattice_energy(s["length"], SIGMA)
                      - CHARGE * plateau(s))
    bandwidth[c] = zone_corner_level(s) - s["level"]
    assert abs(final_error[c]) < 0.05 * abs(raw_error[c])
    assert abs(final_error[c]) < abs(bandwidth[c]) + 1e-4
assert abs(final_error[4]) < 2e-3 and abs(final_error[5]) < 5e-4

# The sum of both terms must not depend on the chosen model width.
main = deep[4]
L, volume = main["length"], main["length"]**3
widths = (0.05, 0.10, 0.15)
parts = [(lattice_energy(L, w), CHARGE * plateau(main, w)) for w in widths]
totals = [a + b for a, b in parts]
assert max(totals) - min(totals) < 2e-5
assert abs(parts[0][0] - parts[2][0]) > 5e-3

# Parabolic potential outside a localized charge.
drop_formula = np.pi * COULOMB * CHARGE / (8 * EPS * L)
drop_deep = potential_drop(cell_profile(main, 2))
assert abs(drop_deep / drop_formula - 1) < 0.03

# Delocalized state: no isolated bound state, failed plateau, bad correction.
node_weak, slope_weak = zero_energy_wave(WEAK)
node_deep, slope_deep = zero_energy_wave(DEEP)
assert node_weak > 0 and slope_weak > 0
assert node_deep < 0 or slope_deep < 0
weak = {c: supercell_state(WEAK, c) for c in sizes}
spread = weak[4]
weak_final = (spread["energy"] - lattice_energy(L, SIGMA)
              - CHARGE * plateau(spread))
f_deep, f_weak = apparent_fraction(main), apparent_fraction(spread)
assert abs(f_deep) < 0.03 and f_weak > 0.7
assert abs(weak_final) > 2 * abs(spread["energy"])
size_log = np.log(sizes[-1] / sizes[0])
power_deep = np.log(raw_error[5] / raw_error[3]) / size_log
power_weak = np.log(weak[5]["energy"] / weak[3]["energy"]) / size_log
assert -1.3 < power_deep < -0.8 and power_weak < -2.5

# False alarm: localized charge, but model dielectric constant too small.
eps_wrong = 0.8 * EPS
f_wrong = apparent_fraction(main, eps_wrong)
assert abs(f_wrong - (1 - eps_wrong / EPS)) < 0.03

# Anisotropic mass: each axis has its own plateau, set by its second moment.
aniso = supercell_state(DEEP, 4, (15 / 11, 15 / 11, 3 / 11))
axis_plateau = []
for axis in (0, 2):
    others = tuple(i for i in range(3) if i != axis)
    line = aniso["density"].sum(axis=others) * aniso["dv"]
    moment = np.sum(line * aniso["x"]**2)
    expected = (2 * np.pi * COULOMB * CHARGE * (moment - SIGMA**2)
                / (EPS * volume))
    value = difference_profile(aniso, axis)[aniso["n"] // 2]
    assert abs(value - expected) < 5e-5
    axis_plateau.append(value)
assert abs(axis_plateau[0] - axis_plateau[1]) > 2e-4

# Wavevector-dependent screening: its alignment enters with a factor one half.
valence_density = 32 / LATTICE**3
k_fermi = (3 * np.pi**2 * valence_density)**(1 / 3)
k_tf = np.sqrt(4 * k_fermi / (np.pi * BOHR))
lam2 = k_tf**2 / (1 - 1 / EPS)


def extra_kernel(g2):
    return 4 * np.pi * COULOMB * (1 - 1 / EPS) / (g2 + lam2)


extra_isolated = quad(lambda k: k**2 * extra_kernel(k**2)
                      * np.exp(-(k * SIGMA)**2), 0, 100, limit=200)[0]
extra_isolated /= 4 * np.pi**2
extra_energy = periodic_energy(L, SIGMA, extra_kernel) - extra_isolated
g_line = 2 * np.pi / L * np.arange(1, 201)
extra_plateau = np.sum(2 * extra_kernel(g_line**2)
                       * np.exp(-(g_line * SIGMA)**2 / 2)
                       * np.cos(g_line * L / 2)) / volume
assert abs(extra_energy - 0.5 * extra_plateau) < 1e-5
assert abs(extra_energy - extra_plateau) > 1e-3
overcount = extra_energy - extra_plateau

# Scaling of the correction with eps, and sizes of other neglected effects.
temperature, carriers = 300.0, 1e17
kt = const.k * temperature / const.e
debye = np.sqrt(EPS * kt / (4 * np.pi * COULOMB * carriers * 1e-21))
debye_energy = COULOMB / (2 * EPS * debye)
eps_effect = abs(totals[1]) * (1 - 1 / 1.05)

print(f"Lattice constant {LATTICE:.3f} nm; dielectric constant {EPS:.1f}")
print(f"Well radius {WELL_RADIUS:.2f} nm; deep {DEEP:.1f} eV; weak {WEAK:.1f} eV")
print(f"Charge {CHARGE:.0f} e; default model width {SIGMA:.2f} nm")
print(f"Coulomb constant {COULOMB:.5f} eV nm; hbar^2/2m {KINETIC:.5f} eV nm^2")
print(f"Cubic Madelung constant {alpha:.5f}")
print(f"Isolated deep-state energy {reference:.4f} eV")
for c in sizes:
    s = deep[c]
    print(f"Deep, {8*c**3} atoms: L {s['length']:.3f} nm; "
          f"cell energy {s['energy']:.4f} eV")
    print(f"  E_lat {lattice_energy(s['length'], SIGMA):.4f} eV; "
          f"q*C {1000*CHARGE*plateau(s):.3f} meV")
    print(f"  corrected energy {reference+final_error[c]:.4f} eV")
    print(f"  error before {1000*raw_error[c]:.2f} meV; "
          f"after {1000*final_error[c]:.3f} meV")
    print(f"  image-tunnelling bandwidth {1000*bandwidth[c]:.3f} meV")
for w, (lat, align), total in zip(widths, parts, totals):
    print(f"512 atoms, width {w:.2f} nm: E_lat {1000*lat:.2f}, "
          f"q*C {1000*align:.2f}, sum {1000*total:.2f} meV")
print(f"Potential drop L/4 to L/2: deep cell {1000*drop_deep:.2f} mV; "
      f"formula {1000*drop_formula:.2f} mV")
for name, s, e in (("deep", main, EPS), ("weak", spread, EPS),
                   ("deep, wrong eps", main, eps_wrong)):
    p = difference_profile(s, eps_model=e) * 1000
    n = s["n"]
    print(f"Difference potential, {name}: L/4 {p[n//4]:.2f}, "
          f"3L/8 {p[3*n//8]:.2f}, L/2 {p[n//2]:.2f} mV")
print(f"Apparent delocalized fraction: deep {f_deep:.4f}; weak {f_weak:.4f}")
print(f"Wrong model eps {eps_wrong:.2f}: apparent fraction {f_wrong:.4f}")
for c in sizes:
    print(f"Weak, {8*c**3} atoms: uncorrected energy "
          f"{1000*weak[c]['energy']:.2f} meV")
print(f"Weak, 512 atoms: wrongly corrected energy {1000*weak_final:.2f} meV")
print(f"Size exponent of raw error: deep {power_deep:.2f}; weak {power_weak:.2f}")
print(f"Anisotropic mass (ratio 5): plateau x {1000*axis_plateau[0]:.2f} mV; "
      f"z {1000*axis_plateau[1]:.2f} mV")
print(f"Thomas-Fermi wavevector {k_tf:.2f} nm^-1")
print(f"Dispersion, 512 atoms: energy shift {1000*extra_energy:.2f} meV; "
      f"q*C {1000*extra_plateau:.2f} meV")
print(f"  resulting excess in corrected energy {1000*overcount:.2f} meV")
print(f"Decrease of correction for 5 % larger eps in cell and model {1000*eps_effect:.2f} meV")
print(f"Carriers {carriers:.0e} cm^-3 at {temperature:.0f} K: Debye length "
      f"{debye:.2f} nm")
print(f"  free-carrier screening energy, rough linear estimate {1000*debye_energy:.2f} meV")
print(f"Spin degeneracy shift kT ln 2: {1000*kt*np.log(2):.2f} meV")
print("all tests passed")
```

Running it gives:

```
Lattice constant 0.357 nm; dielectric constant 5.7
Well radius 0.20 nm; deep 13.0 eV; weak 1.0 eV
Charge -1 e; default model width 0.10 nm
Coulomb constant 1.43996 eV nm; hbar^2/2m 0.03810 eV nm^2
Cubic Madelung constant 2.83730
Isolated deep-state energy -3.5969 eV
Deep, 216 atoms: L 1.071 nm; cell energy -3.9207 eV
  E_lat -0.3217 eV; q*C 0.111 meV
  corrected energy -3.5991 eV
  error before -323.84 meV; after -2.247 meV
  image-tunnelling bandwidth 4.211 meV
Deep, 512 atoms: L 1.428 nm; cell energy -3.8424 eV
  E_lat -0.2455 eV; q*C 0.010 meV
  corrected energy -3.5969 eV
  error before -245.56 meV; after -0.048 meV
  image-tunnelling bandwidth 0.117 meV
Deep, 1000 atoms: L 1.785 nm; cell energy -3.7948 eV
  E_lat -0.1980 eV; q*C 0.006 meV
  corrected energy -3.5969 eV
  error before -197.97 meV; after 0.008 meV
  image-tunnelling bandwidth 0.004 meV
512 atoms, width 0.05 nm: E_lat -249.61, q*C 4.10, sum -245.51 meV
512 atoms, width 0.10 nm: E_lat -245.52, q*C 0.01, sum -245.51 meV
512 atoms, width 0.15 nm: E_lat -238.71, q*C -6.80, sum -245.51 meV
Potential drop L/4 to L/2: deep cell -69.40 mV; formula -69.47 mV
Difference potential, deep: L/4 0.05, 3L/8 -0.01, L/2 -0.01 mV
Difference potential, weak: L/4 -17.51, 3L/8 -66.87, L/2 -83.18 mV
Difference potential, deep, wrong eps: L/4 -4.37, 3L/8 -17.46, L/2 -21.80 mV
Apparent delocalized fraction: deep 0.0009; weak 0.9453
Wrong model eps 4.56: apparent fraction 0.2007
Weak, 216 atoms: uncorrected energy -41.93 meV
Weak, 512 atoms: uncorrected energy -18.71 meV
Weak, 1000 atoms: uncorrected energy -9.96 meV
Weak, 512 atoms: wrongly corrected energy 143.63 meV
Size exponent of raw error: deep -0.96; weak -2.81
Anisotropic mass (ratio 5): plateau x -1.05 mV; z 2.95 mV
Thomas-Fermi wavevector 25.73 nm^-1
Dispersion, 512 atoms: energy shift -3.19 meV; q*C -6.38 meV
  resulting excess in corrected energy 3.19 meV
Decrease of correction for 5 % larger eps in cell and model 11.69 meV
Carriers 1e+17 cm^-3 at 300 K: Debye length 9.02 nm
  free-carrier screening energy, rough linear estimate 14.00 meV
Spin degeneracy shift kT ln 2: 17.92 meV
all tests passed
```
